\section*{Apparent Mobility of a Silicon-Carbide Channel with Trapped Charge}

\section{Problem}

An n-channel silicon-carbide transistor is biased above threshold at $300$ K. Its gate capacitance and gate voltage imply that $n_{\rm tot}=5\times10^{12}$ cm$^{-2}$ electrons have been added since threshold. A Hall measurement, corrected for the Hall factor, finds $n_{\rm free}=2\times10^{12}$ cm$^{-2}$ mobile electrons. Their drift mobility is $\mu=50$ cm$^2$/Vs.

\begin{enumerate}
\item What mobility results if the sheet conductance is divided by the whole gate-induced charge?
\item Is this the mobility obtained from the slope of conductance against gate voltage?
\item What happens if a further $3\times10^{11}$ cm$^{-2}$ electrons are captured and held at the interface while the gate voltage stays fixed?
\end{enumerate}

The drain field is low, so drift velocity is proportional to field, and contact resistance is excluded. Electrons counted by the gate but not mobile are taken to be trapped at the oxide interface. Traps already full at threshold set the threshold voltage and do not enter $n_{\rm tot}$.

\section{First estimate by scaling}

Sheet conductance scales as mobile density times drift mobility. Trapped electrons enlarge the charge by which it is divided, but carry no current. The apparent mobility therefore depends on the ratio $x=n_{\rm trap}/n_{\rm free}$. The two densities are of the same order, so put $x\sim1$: about half the electrons move, and the apparent mobility is about half the drift mobility,
\begin{equation}
\mu_{\rm app}\sim\tfrac12\mu=25\ \text{cm}^2/\text{Vs}.
\end{equation}

\section{Exact solution under the stated assumptions}

\subsection{What the gate counts}

For an oxide of thickness $t_{\rm ox}$ and permittivity $\varepsilon_{\rm ox}$, the capacitance per area is $C_{\rm ox}=\varepsilon_{\rm ox}/t_{\rm ox}$. If the added gate voltage falls across the oxide, Gauss's law gives
\begin{equation}
e\,n_{\rm tot}=C_{\rm ox}(V_G-V_T).
\end{equation}
Here $e>0$ and $n_{\rm tot}$ counts electrons, so both sides are positive. Gauss's law does not distinguish a mobile electron from a trapped one. Hence
\begin{equation}
n_{\rm trap}=n_{\rm tot}-n_{\rm free}=(5-2)\times10^{12}=3\times10^{12}\ \text{cm}^{-2}.
\end{equation}

\subsection{What the current counts}

The sheet conductance is
\begin{align}
G&=e\,n_{\rm free}\,\mu\nonumber\\
&=(1.602\times10^{-19}\,\text{C})(2\times10^{12}\,\text{cm}^{-2})(50\,\text{cm}^2/\text{Vs})
=16.0\ \mu\text{S},
\end{align}
or $62.4$ k$\Omega$ per square. The apparent conductivity mobility is defined by $G=e\,n_{\rm tot}\,\mu_{\rm app}$. Equating the two expressions and cancelling $e$,
\begin{equation}
\mu_{\rm app}=\mu\,\frac{n_{\rm free}}{n_{\rm tot}}
=\frac{\mu}{1+x}=50\times\frac25=20\ \text{cm}^2/\text{Vs}.
\label{app}
\end{equation}
For $x\to0$ this returns $\mu$. For $x\gg1$ it tends to $\mu/x$: the channel looks slow although its mobile electrons are not.

\subsection{Why the Hall effect finds the free density}

A trapped electron may later be released. Suppose each electron is free for a fraction $p=n_{\rm free}/n_{\rm tot}$ of the time, and that capture is rare compared with scattering. With one relaxation time and a perpendicular field $B$, the velocity of a free electron has a component $\mu E/(1+\beta^2)$ along the electric force and $\beta$ times this across it, where $\beta=\mu B$. Averaging over free and trapped time multiplies both components by $p$:
\begin{equation}
\sigma_{xx}=\frac{e\,n_{\rm tot}\,p\,\mu}{1+\beta^2},\qquad
|\sigma_{xy}|=\beta\,\sigma_{xx}.
\end{equation}
Inverting the conductivity tensor gives
\begin{equation}
|\rho_{xy}|=\frac{|\sigma_{xy}|}{\sigma_{xx}^2+\sigma_{xy}^2}
=\frac{\beta}{\sigma_{xx}(1+\beta^2)}
=\frac{B}{e\,p\,n_{\rm tot}}.
\end{equation}
The Hall density $n_H=B/(e|\rho_{xy}|)$ is thus $p\,n_{\rm tot}=n_{\rm free}$. Trapping reduces the mean velocity but leaves the deflection angle unchanged.

This was tested by simulating three million random flights with $\beta=0.1$. After each flight the electron was captured with probability $0.05$, for a mean pause of $30$ mean flight times. The ratio of trapped to free time is then $0.05\times30=1.5$, as in the problem. The simulated ratios $\mu_{\rm app}/\mu$ and $n_H/n_{\rm tot}$ both came out as $0.40$.

\section{Comparison of estimate and solution}

The estimate of $25$ cm$^2$/Vs lies $25\%$ above the solution of $20$ cm$^2$/Vs. The scaling is right; the difference comes from replacing $x=3/2$ by $1$. From (\ref{app}),
\begin{equation}
\frac{d\ln\mu_{\rm app}}{d\ln x}=-\frac{x}{1+x}=-0.6
\quad\text{at }x=\tfrac32,
\end{equation}
so at fixed $\mu$ a small relative error in $x$ enters the result reduced by the factor $0.6$.

\section{If the Hall factor has not been corrected}

Define $r=n_{\rm free}/n_H$. If $2\times10^{12}$ cm$^{-2}$ is the raw Hall density and $50$ cm$^2$/Vs is a true drift mobility, then $n_{\rm free}=r\,n_H$ and the answer becomes $20\,r$ cm$^2$/Vs. If instead $50$ cm$^2$/Vs is the Hall mobility $\mu_H=G/(e\,n_H)$, then $e\,n_H\mu_H=G$ by definition and the answer is $20$ cm$^2$/Vs for any $r$.

To size $r$, take three equivalent valleys, rotated by $60^\circ$ from one another, with in-plane masses $m_1$ and $m_2$. Along the axes of one valley the steady equation of motion is
\begin{equation}
\begin{pmatrix}m_1/\tau&eB\\-eB&m_2/\tau\end{pmatrix}\mathbf v=-e\mathbf E .
\end{equation}
Inverting the matrix to first order in $B$ gives diagonal elements $\tau/m_1$, $\tau/m_2$ and off-diagonal elements $\mp eB\tau^2/(m_1m_2)$. The current is $-en\mathbf v$. Averaging over the valleys replaces the diagonal elements by their mean and leaves the antisymmetric part unchanged:
\begin{equation}
\sigma_{xx}=\frac{e^2n_{\rm free}\langle\tau\rangle}{2}\,\frac{m_1+m_2}{m_1m_2},\qquad
|\sigma_{xy}|=\frac{e^3n_{\rm free}B\langle\tau^2\rangle}{m_1m_2}.
\end{equation}
The average over energy $\epsilon$ has weight $\epsilon(-\partial f/\partial\epsilon)$, with $f$ the Fermi function, because the squared velocity grows as $\epsilon$ and the density of states is constant. At low field $|\rho_{xy}|=|\sigma_{xy}|/\sigma_{xx}^2$, so
\begin{equation}
r=\frac{e\,n_{\rm free}|\sigma_{xy}|}{B\,\sigma_{xx}^2}
=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}\,
\frac{4m_1m_2}{(m_1+m_2)^2}.
\end{equation}
With rough 4H-SiC masses of $0.58$ and $0.31$ electron masses, constant $\tau$ gives $r=0.91$, and $\tau\propto\epsilon$ gives $r=1.34$. An uncorrected Hall density would then place the answer at $18$ or $27$ cm$^2$/Vs.

These factors are estimates. The relaxation time implied by $\mu$ is $11.5$ fs, and $\hbar/\tau=57$ meV exceeds $k_BT=26$ meV. Energy is therefore poorly defined between collisions, and a relaxation time at each energy is a strained description. The definition of $\mu_{\rm app}$ does not depend on it.

\section{The slope gives another mobility}

The field-effect mobility uses the conductance added by the next electrons:
\begin{equation}
\mu_{\rm FE}=\frac1{C_{\rm ox}}\frac{dG}{dV_G}
=\frac1e\frac{dG}{dn_{\rm tot}}
=\mu\,\frac{dn_{\rm free}}{dn_{\rm tot}},
\end{equation}
the last step holding at constant $\mu$. Let the Fermi level $E_F$ rise slightly, and slowly enough for the traps to stay in equilibrium with the channel, and write $K_f=dn_{\rm free}/dE_F$ and $K_t=dn_{\rm trap}/dE_F$. Then
\begin{equation}
\mu_{\rm FE}=\mu\,\frac{K_f}{K_f+K_t}.
\end{equation}

For one subband with density of states $g$ and energies measured from its edge, $n_{\rm free}=gk_BT\ln(1+e^{E_F/k_BT})$. Differentiating, and using $1+e^{E_F/k_BT}=e^{y}$ with $y=n_{\rm free}/(gk_BT)$,
\begin{equation}
K_f=g\,\frac{e^{E_F/k_BT}}{1+e^{E_F/k_BT}}
=g(1-e^{-y})=\frac{n_{\rm free}}{k_BT}\,\frac{1-e^{-y}}{y}.
\end{equation}
Here $y=0.146$, which gives $K_f=7.2\times10^{13}$ eV$^{-1}$cm$^{-2}$.

The traps need a model. Let their density of states fall exponentially below the subband edge with a width of $0.1$ eV. It is scaled so that $3\times10^{12}$ cm$^{-2}$ fill between a threshold state with $10^{10}$ cm$^{-2}$ free electrons and the operating point. This requires $6.4\times10^{13}$ eV$^{-1}$cm$^{-2}$ at the edge and gives $K_t=3.2\times10^{13}$ eV$^{-1}$cm$^{-2}$. Hence
\begin{equation}
\mu_{\rm FE}=50\times\frac{7.20}{7.20+3.24}=34.5\ \text{cm}^2/\text{Vs}.
\end{equation}
In this model $40\%$ of the electrons added since threshold are free, but $69\%$ of the next ones will be. In this model the slope therefore gives a larger mobility than the ratio, although the drift mobility is $50$ cm$^2$/Vs throughout. The value belongs to the model, which ties the traps to the subband edge. Real interface traps are fixed to the band edge at the interface, and the subband rises above that edge as free charge is added: from about $0.12$ to $0.18$ eV between threshold and the operating point in a self-consistent well with a confinement mass of $0.33$. Each added free electron then moves the Fermi level about three times as far through the traps as $K_f$ alone implies. With the same tail fixed to the interface, $\mu_{\rm FE}$ is about $20$ cm$^2$/Vs if the tail continues upward, $23$ if it ends at the operating subband edge, and $49$ if it ends at the interface band edge. The slope can thus lie anywhere from close to the ratio value to close to the drift mobility.

\section{Held charge and bias instability}

Let $N=3\times10^{11}$ cm$^{-2}$ additional electrons be held at the interface. Restoring the previous free density and trap filling requires an extra gate charge $eN$, hence a threshold shift
\begin{equation}
\Delta V_T=\frac{eN}{C_{\rm ox}}=0.70\ \text{V}
\end{equation}
for $50$ nm of SiO$_2$, where $C_{\rm ox}=69$ nF/cm$^2$. If the gate were lowered and all $3\times10^{12}$ cm$^{-2}$ trapped electrons stayed behind, the shift would be ten times larger, $7.0$ V.

Now keep the gate voltage fixed, and with it, to a good approximation, the gate charge. The free electrons and the ordinary traps together must lose $N$. They share the loss in the ratio $K_f:K_t$, so to first order
\begin{equation}
\Delta n_{\rm free}=-N\frac{K_f}{K_f+K_t}
=-3\times10^{11}\times0.69=-2.1\times10^{11}\ \text{cm}^{-2}.
\end{equation}
Solving the filling equations without linearization gives a loss of $2.04\times10^{11}$ cm$^{-2}$. This is less than $N$, because ordinary traps release part of their charge. With the old threshold still used for counting, the apparent mobility drops to $50\times1.80/5=18$ cm$^2$/Vs. With the shifted threshold the count is $4.7\times10^{12}$ cm$^{-2}$, and the same conductance gives $50\times1.80/4.7=19$ cm$^2$/Vs. Before rounding, the two losses are $2.0$ and $0.9$ cm$^2$/Vs, so in this trap model somewhat more than half of the apparent loss of mobility comes from the outdated threshold. The share depends strongly on how the traps are distributed in energy: for the three tails fixed to the interface in the previous section, the loss of free electrons runs from $1.2$ to $2.9\times10^{11}$ cm$^{-2}$ and the share from about $0.97$ down to $0.37$.

\section{The numbers beside a real device}

The oxide thickness, and an acceptor density of $10^{17}$ cm$^{-3}$, are ordinary for 4H-SiC transistors. Field-effect mobilities of a few tens of cm$^2$/Vs are roughly typical of nitrided interfaces on the silicon face. Real devices break the assumption that all the added voltage falls across the oxide. Of the $11.6$ V overdrive, motion of the Fermi level takes $0.14$ V, and a channel lying a rough $3$ nm below the interface takes $0.11$ V. With a band bending of about $3$ V, the depletion charge also grows by $4\times10^{10}$ cm$^{-2}$. Together these make the gate count too high by
\begin{equation}
5\times10^{12}\times\frac{0.25}{11.6}+4\times10^{10}
\approx1.5\times10^{11}\ \text{cm}^{-2},
\end{equation}
and removing this excess raises the apparent mobility from $20$ to $20.6$ cm$^2$/Vs. The depth is a rough figure and the sum of the two voltages only an estimate. A self-consistent well puts the channel about $2.2$ nm deep and moves the surface potential by $0.20$ V, which lowers the excess to $1.2\times10^{11}$ cm$^{-2}$ and the corrected mobility to $20.5$ cm$^2$/Vs.

Temperature matters more. At $450$ K, with the gate charge, the drift mobility and the old count held fixed, the trap model releases electrons until $n_{\rm free}=2.75\times10^{12}$ cm$^{-2}$, and $\mu_{\rm app}$ becomes $27.5$ cm$^2$/Vs. In a real channel the drift mobility changes as well, so this figure isolates the effect of trap release and does not predict the hot device. It also depends on the trap model: other placements of the tail give $2.2$ to $2.6\times10^{12}$ cm$^{-2}$.

Loss through an ideal oxide is negligible here. Including the depletion charge, but leaving out any charge already at the interface at threshold, the oxide field is $3.2$ MV/cm. For a barrier of $2.7$ eV and a tunnelling mass of $0.42$ electron masses, the zero-temperature Fowler--Nordheim formula gives a current density of about $10^{-20}$ A/cm$^2$. The formula describes a bulk emitter. Thermal spread and the confinement energy of the channel electrons both raise the current, by a factor of several hundred at this field and $300$ K. The $1.1\times10^{12}$ cm$^{-2}$ electrons that the trap model already holds at threshold, if uncompensated, would raise the field to $3.7$ MV/cm and the current to about $10^{-14}$ A/cm$^2$, which is still negligible. Leakage through oxide defects is not included. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
gate-induced density: 5e+12 cm^-2
free density: 2e+12 cm^-2
trapped density since threshold: 3e+12 cm^-2
free fraction: 0.4
drift mobility: 50 cm2/Vs
sheet conductance: 16.02 microsiemens
sheet resistance: 62.42 kilohm per square
APPARENT MOBILITY: 20 cm2/Vs
simulated mobility ratio: 0.4
simulated Hall density / total: 0.4
oxide thickness: 50 nm
oxide capacitance: 69.06 nF/cm2
gate overdrive: 11.6 V
temperature: 300 K
in-plane masses, first: 0.58 m_e
in-plane masses, second: 0.31 m_e
Hall factor, constant tau: 0.908
Hall factor, tau ~ energy: 1.34
20 r, constant tau: 18.2 cm2/Vs
20 r, tau ~ energy: 26.8 cm2/Vs
relaxation time: 11.5 fs
hbar/tau: 57.3 meV
kT: 25.9 meV
free density / (subband DOS kT): 0.146
trap tail width: 0.1 eV
reference free density: 1e+10 cm^-2
trap density at subband edge: 6.39e+13 /eV/cm2
C_free / e^2: 7.2e+13 /eV/cm2
C_trap / e^2: 3.24e+13 /eV/cm2
field-effect mobility, formula: 34.5 cm2/Vs
field-effect mobility, numeric: 34.5 cm2/Vs
held density: 3e+11 cm^-2
threshold shift by held density: 0.696 V
shift if all trapped stay: 6.96 V
free density lost at fixed gate: 2.04e+11 cm^-2
apparent mobility, old threshold: 18 cm2/Vs
hot temperature: 450 K
free density when hot: 2.75e+12 cm^-2
apparent mobility hot, same mu: 27.5 cm2/Vs
channel depth: 3 nm
voltage from channel depth: 0.112 V
voltage from Fermi-level motion: 0.139 V
acceptor density: 1e+17 cm^-3
band bending: 3 V
depletion density: 1.79e+12 cm^-2
depletion growth: 4.2e+10 cm^-2
gate-count error: 1.5e+11 cm^-2
apparent mobility, count corrected: 20.6 cm2/Vs
oxide field: 3.15 MV/cm
tunnel barrier: 2.7 eV
oxide tunnelling mass: 0.42 m_e
tunnelling exponent: 62.3
tunnelling current density: 1.2e-20 A/cm2
\end{verbatim}
